# The isotonic oscillator and its boundary condition

## Premises and conventions

A particle of constant mass $m$ moves on the half-line $x>0$ in the potential

$$V(x)=\frac{m\omega^2x^2}{2}+\frac{\hbar^2 g}{2mx^2},\qquad \omega>0,\quad g\ge-\tfrac14 .$$

The Hamiltonian is $H=-\frac{\hbar^2}{2m}\frac{d^2}{dx^2}+V(x)$, and the inner product is the integral over $x$ from $0$ to $\infty$. Define

$$s=\sqrt{g+\tfrac14}\ge0,\qquad \ell=\sqrt{\frac{\hbar}{m\omega}},\qquad \xi=\frac{x}{\ell},\qquad \varepsilon=\frac{E}{\hbar\omega}.$$

With $\psi(x)=\ell^{-1/2}u(\xi)$, the equation $H\psi=E\psi$ becomes, after division by $\hbar\omega/2$,

$$-u''+\left(\xi^2+\frac{g}{\xi^2}\right)u=2\varepsilon u. \tag{1}$$

The task is to find the energies and eigenfunctions, and to determine when the potential fixes the behaviour at $x=0$ by itself.

## Step 1: behaviour at the origin

Insert $u\simeq\xi^\beta$ into (1). The terms in $\xi^{\beta-2}$ cancel if $\beta(\beta-1)=g$, so

$$\beta=\tfrac12\pm s .$$

Near the origin $\int\xi^{2\beta}d\xi=\int\xi^{1\pm2s}d\xi$. The upper sign gives a convergent integral for every $s\ge0$. The lower sign gives one if and only if $1-2s>-1$, that is $s<1$ or $g<\tfrac34$. At $s=0$ the two powers coincide, and the second solution starts as $\xi^{1/2}\ln\xi$, which is also square-integrable at the origin.

Two cases follow.

- **$g\ge\tfrac34$.** One solution fails to be square-integrable at the origin. By Weyl's limit-point criterion no boundary condition is needed there: normalisability selects $\xi^{1/2+s}$.
- **$-\tfrac14\le g<\tfrac34$.** Both solutions are square-integrable at the origin, and a boundary condition must be added to the definition of $H$.

At infinity the potential is bounded below, so Weyl's criterion gives the limit-point case there, and no condition is needed at that end.

## Step 2: the admissible boundary conditions

Take $0<s<1$ and write $p=\xi^{1/2+s}$, $q=\xi^{1/2-s}$. Their Wronskian is

$$pq'-p'q=\left(\tfrac12-s\right)-\left(\tfrac12+s\right)=-2s .$$

Let $u$ and $Hu$ be square-integrable. Near the origin, $-u''+gu/\xi^2=h$ with a square-integrable $h$. Variation of constants gives

$$u=Ap+Bq+r,\qquad r=\frac1{2s}\left[q\int_0^\xi p\,h\,dt-p\int_0^\xi q\,h\,dt\right].$$

The Cauchy–Schwarz inequality bounds the two integrals by constants times $\xi^{1+s}$ and $\xi^{1-s}$. Hence $r=O(\xi^{3/2})$ and $r'=O(\xi^{1/2})$. In the Wronskian of two such functions, the terms that contain $r$ are at most of order $\xi^{1-s}$ and vanish as $\xi\to0$.

For two functions $\varphi$ and $u$ of this kind, integration by parts therefore leaves

$$\langle\varphi,Hu\rangle-\langle H\varphi,u\rangle
=\frac{\hbar\omega}{2}\lim_{\xi\to0}\left(\varphi^*u'-\varphi^{*\prime}u\right)
=\hbar\omega\, s\left(B_\varphi^*A_u-A_\varphi^*B_u\right),$$

where the inner products are taken over $\xi$. For $\varphi=u$ this vanishes if and only if $B^*A$ is real. The self-adjoint conditions are thus the real lines in the plane of coefficients,

$$A\sin\theta=B\cos\theta,\qquad 0\le\theta<\pi. \tag{2}$$

The value $\theta=0$ means $B=0$, the branch $+s$. The value $\theta=\pi/2$ means $A=0$, the branch $-s$.

One further premise singles out a member of this family. Require $\int|u'|^2d\xi$ to be finite, which is finite kinetic energy in this form. If $B\ne0$ and $s\ne\tfrac12$, then $|u'|^2$ behaves as $\xi^{-1-2s}$ near the origin and the integral diverges. For $B=0$ it behaves as $\xi^{2s-1}$, which is integrable. The requirement therefore gives $B=0$ for $0<s<1$, $s\ne\tfrac12$. At $s=\tfrac12$, where $g=0$ and $q=1$, it gives no selection, and $B=0$ has to be imposed as a hard wall, $u(0)=0$.

At $s=0$ we impose the absence of the term $\xi^{1/2}\ln\xi$; this is the branch $+s$ at $s=0$.

## Step 3: reduction to Kummer's equation

Let $\sigma$ stand for $+s$ or, when $0<s<1$, for $-s$. Set

$$u=w f(y),\qquad w=\xi^\beta e^{-\xi^2/2},\qquad \beta=\tfrac12+\sigma,\qquad y=\xi^2 .$$

From $w'/w=\beta/\xi-\xi$ follows

$$\frac{w''}{w}=\left(\frac{\beta}{\xi}-\xi\right)^2-\frac{\beta}{\xi^2}-1=\frac{g}{\xi^2}+\xi^2-2\beta-1,$$

because $\beta(\beta-1)=\sigma^2-\tfrac14=g$. The potential terms cancel in (1), which leaves

$$\frac{d^2f}{d\xi^2}+2\left(\frac{\beta}{\xi}-\xi\right)\frac{df}{d\xi}+(2\varepsilon-2\beta-1)f=0 .$$

Now $df/d\xi=2\xi f'(y)$ and $d^2f/d\xi^2=4yf''(y)+2f'(y)$. Division by 4 gives

$$yf''+(1+\sigma-y)f'-a_\sigma f=0,\qquad a_\sigma=\frac{1+\sigma-\varepsilon}{2}. \tag{3}$$

A power series $f=\sum_k c_ky^k$ solves (3) if

$$c_{k+1}=\frac{k+a_\sigma}{(k+1)(k+1+\sigma)}\,c_k .$$

Since $\sigma>-1$, no denominator vanishes. With $c_0=1$ the series is Kummer's function $M(a_\sigma,1+\sigma,y)$. Call the resulting solution $u_\sigma$; it starts as $\xi^{1/2+\sigma}$ with coefficient 1.

## Step 4: quantisation

For $y\to+\infty$ and $a_\sigma$ not equal to $0,-1,-2,\dots$, Kummer's function obeys

$$M(a_\sigma,1+\sigma,y)\simeq\frac{\Gamma(1+\sigma)}{\Gamma(a_\sigma)}\,e^{y}\,y^{a_\sigma-1-\sigma}.$$

Multiplication by $w$ gives

$$u_\sigma\simeq\frac{\Gamma(1+\sigma)}{\Gamma(a_\sigma)}\,\xi^{-\varepsilon-1/2}\,e^{+\xi^2/2}, \tag{4}$$

which is not square-integrable. If $a_\sigma=-n$ with $n=0,1,2,\dots$, the series stops at $y^n$, and $u_\sigma$ decays as a polynomial times $\xi^{1/2+\sigma}e^{-\xi^2/2}$. On the branch $\sigma$ the condition $a_\sigma=-n$ is therefore necessary and sufficient:

$$\boxed{E_n=\hbar\omega\,(2n+1+\sigma),\qquad n=0,1,2,\dots}$$

The polynomial is proportional to the Laguerre polynomial $L_n^{(\sigma)}(y)$. Its orthogonality integral gives

$$\int_0^\infty\xi^{1+2\sigma}e^{-\xi^2}\left[L_n^{(\sigma)}(\xi^2)\right]^2d\xi
=\frac12\int_0^\infty y^\sigma e^{-y}\left[L_n^{(\sigma)}(y)\right]^2dy
=\frac{\Gamma(n+1+\sigma)}{2\,n!},$$

so the normalised eigenfunctions are

$$\psi_n(x)=\sqrt{\frac{2\,n!}{\ell\,\Gamma(n+1+\sigma)}}\;\xi^{\sigma+1/2}e^{-\xi^2/2}L_n^{(\sigma)}(\xi^2).$$

**The other boundary conditions.** For $0<s<1$ and general $\theta$, the solution is $u=Au_{+s}+Bu_{-s}$. By (4) both parts grow with the same function of $\xi$. Equation (1) has one decaying solution up to a factor, and $u$ is that solution if and only if the growing parts cancel:

$$A\,\frac{\Gamma(1+s)}{\Gamma(a_{+s})}+B\,\frac{\Gamma(1-s)}{\Gamma(a_{-s})}=0. \tag{5}$$

Here $1/\Gamma$ is zero at $0,-1,-2,\dots$. Together with (2), this equation fixes the energies. Setting $B=0$ gives $a_{+s}=-n$, and setting $A=0$ gives $a_{-s}=-n$, in agreement with the boxed formula.

## Step 5: the limit $g\to0$

For $g\to0$ we have $s\to\tfrac12$, and the result depends on the branch that is held fixed.

| Branch | Condition at $g=0$ | Energies | Eigenfunctions proportional to |
|---|---|---|---|
| $+s$ | $u(0)=0$ | $\hbar\omega(2n+\tfrac32)$ | $H_{2n+1}(\xi)\,e^{-\xi^2/2}$ |
| $-s$ | $u'(0)=0$ | $\hbar\omega(2n+\tfrac12)$ | $H_{2n}(\xi)\,e^{-\xi^2/2}$ |

The last column uses $H_{2n+1}(\xi)\propto\xi L_n^{(1/2)}(\xi^2)$ and $H_{2n}(\xi)\propto L_n^{(-1/2)}(\xi^2)$, where $H_k$ is a Hermite polynomial. The branch $+s$ thus gives the half oscillator with a hard wall, whose levels are the odd levels of the full oscillator. The branch $-s$ gives the even ones.

## Illustration: a bending mode with a barrier to linearity

Consider a one-dimensional model of the bending mode of a water-like triatomic molecule. The coordinate $x$ measures the departure from the linear geometry $x=0$, and $V$ is the isotonic potential with $g>0$. Since $V\to\infty$ as $x\to0$, the model's barrier to linearity is infinitely high.

**Parameters from the shape of the well.** In units of $\hbar\omega$ the potential is $\xi^2/2+g/(2\xi^2)$. Its derivative vanishes at $\xi^4=g$, so the bent equilibrium and the minimum energy are

$$x_e=\ell g^{1/4},\qquad V_{\min}=\hbar\omega\sqrt g .$$

The second derivative there is $1+3g/\xi^4=4$, so $V''(x_e)=4m\omega^2$. Small vibrations have angular frequency $2\omega$ and the quantum $2\hbar\omega$, which equals the spacing of the levels $E_n$.

Take an assumed effective mass of 1 amu, an assumed vibrational quantum $2\hbar\omega$ of 200 meV and an assumed equilibrium displacement $x_e$ of 0.5 Å. Then

- $\ell$ = 0.204 Å,
- $g=(x_e/\ell)^4$ = 35.8,
- $s$ = 6.00.

**Boundary condition.** Here $g>\tfrac34$, so the potential itself excludes the branch $-s$. With the same mass and frequency, a boundary condition would have to be chosen if $x_e$ were smaller than $\ell(3/4)^{1/4}$ = 0.190 Å.

**Levels.** Measured from the bottom of the well,

$$E_n-V_{\min}=\hbar\omega\left(2n+1+s-\sqrt g\right).$$

| $n$ | $E_n-V_{\min}$ (meV) |
|---|---|
| 0 | 102.1 |
| 1 | 302.1 |
| 2 | 502.1 |

The harmonic approximation at the minimum gives a zero-point energy of $\hbar\omega$ = 100 meV. The isotonic value lies higher by $\hbar\omega(s-\sqrt g)$ = 2.09 meV. This shift is the same for every $n$, so it leaves the transition energies of the model unchanged.